# Plasmon enhancement of pairing in a doped two-dimensional channel

## Question

A model semiconductor channel has a parabolic band of mass $m$ with $g$ valleys and a sheet density $n$. It lies in a medium of relative permittivity $\varepsilon$. Phonons give an attraction of dimensionless strength $\lambda$ between states within an energy $D$ of the Fermi level. The assumed parameters are $g$ = 2, $m/m_e$ = 1, $n$ = 2.0 × 10¹⁴ cm⁻², $\varepsilon$ = 4, $\lambda$ = 0.5 and $D$ = 20 meV. All results belong to this model.

Take as a premise the weak-coupling gap equation of Kirzhnits, Maksimov and Khomskii, linearised at $T=T_c$, with its Coulomb kernel $K$:

$$\Delta_{\mathbf k}=-\sum_{\mathbf k'}(K+K_{\rm ph})\frac{\tanh(\xi'/2k_BT)}{2\xi'}\Delta_{\mathbf k'},$$

$$K=\frac2\pi\int_0^\infty d\Omega\,\frac{s}{\Omega^2+s^2}\,W(q,i\Omega),\qquad s=|\xi|+|\xi'|.$$

Here $W$ is the screened interaction, $q=|\mathbf k-\mathbf k'|$, and the sum is per unit area. Energies $\xi$ count from the Fermi level, frequencies are in energy units, and a positive kernel repels. Pairing is confined to $|\xi|<E$, with $E=E_F$ unless stated otherwise.

Predict the sign and size of the change in $T_c$, first by reasoning and then by calculation, when

- **(a)** static screening is replaced by a plasmon pole,

and when, starting from (a) with the other parameters fixed,

- **(b)** $\varepsilon$ is halved;
- **(c)** $n$ is halved;
- **(d)** $\lambda$ is lowered to an assumed 0.4;
- **(e)** the pairing window is cut to $E=2D$.

## Solution

### 1. The kernel

The density of states per spin and valley is $N=m/2\pi\hbar^2$, and $k_F^2=2\pi n/g$. In SI units the plasmon-pole interaction is

$$W=V_q\left[1-\frac{\omega_p^2}{\omega_q^2+\Omega^2}\right],\qquad V_q=\frac{e^2}{2\varepsilon\varepsilon_0q},\qquad \omega_p^2=\frac{\hbar^2ne^2q}{2\varepsilon\varepsilon_0m}.$$

We choose $\omega_q^2=\omega_p^2(1+q/q_s)$ with $q_s=gNe^2/\varepsilon\varepsilon_0$, so that $W(q,0)=V_q/(1+q_s/q)$ is the Thomas–Fermi interaction.

The weight in $K$ integrates to one, and partial fractions give

$$\frac2\pi\int_0^\infty\frac{s\,d\Omega}{(\Omega^2+s^2)(\Omega^2+\omega_q^2)}=\frac{s}{\omega_q^2-s^2}\left(\frac1s-\frac1{\omega_q}\right)=\frac1{\omega_q(\omega_q+s)}.$$

Therefore

$$K=V_q\left[1-\frac{\omega_p^2}{\omega_q(\omega_q+s)}\right].\tag{1}$$

The kernel rises from the static repulsion $W(q,0)$ at $s=0$ to the bare repulsion $V_q$ as $s\to\infty$. The plasmon thus adds repulsion at every $s>0$.

As further premises, Coulomb scattering leaves an electron in its valley, and $q$ is fixed at $\sqrt2\,k_F$, the root-mean-square transfer on the Fermi circle. With $r=q_s/q$, Eq. (1) becomes

$$NK=\mu+\frac{b\,s}{\omega+s},\qquad \mu=\frac{r}{2g(1+r)},\qquad b=r\mu,\qquad \omega=2E_F\sqrt{1+r}.$$

The reference parameters give $E_F$ = 239 meV, $r$ = 5.33, $\mu$ = 0.211, $b$ = 1.12 and $\omega$ = 1.20 eV.

Write $x=|\xi|$, $y=|\xi'|$ and $t(y)=\tanh(y/2k_BT)/y$, and let $\theta$ be the unit step. The gap equation is then

$$\Delta(x)=-\int_0^E G(x,y)\,t(y)\,\Delta(y)\,dy,\qquad G=\mu+\frac{b(x+y)}{\omega+x+y}-\lambda\,\theta(D-x)\,\theta(D-y).\tag{2}$$

We take $k_BT\ll D$ and drop terms that vanish with $k_BT/D$. With Euler's constant $\gamma$, define

$$L=\int_0^Dt\,dy=\ln\frac{2e^\gamma D}{\pi k_BT},\qquad \ell=\int_D^Et\,dy=\ln\frac ED.$$

### 2. Static screening

For $b=0$ the gap is a step, equal to 1 below $D$ and to $\Delta_h$ above. Equation (2) reduces to

$$1=(\lambda-\mu)L-\mu\ell\Delta_h,\qquad \Delta_h=-\mu(L+\ell\Delta_h).$$

With $\mu^*=\mu/(1+\mu\ell)<\lambda$, the solution is

$$L_0=\frac1{\lambda-\mu^*},\qquad \Delta_h=-\mu^*L_0,\qquad k_BT_0=\frac{2e^\gamma}{\pi}D\,e^{-L_0}.\tag{3}$$

For the reference parameters $\mu^*$ = 0.138, $\Delta_h$ = −0.382 and $T_0$ = 16.6 K. The gap is negative at high energy.

### 3. The response rule

Put $\phi=t\Delta$, so that Eq. (2) reads $\phi/t+\int G\phi\,dy=0$. Vary this equation, multiply by $\phi$ and integrate. The terms in $\delta\phi$ cancel because $G$ is symmetric, leaving

$$\int\Delta^2\,\delta t\,dx=\iint\phi(x)\,\delta G\,\phi(y)\,dx\,dy.$$

The derivative $\partial t/\partial\ln T=-\mathrm{sech}^2(x/2k_BT)/2k_BT$ is concentrated at $x\ll D$ and integrates to $-1$. With $\Delta(0)=1$,

$$\delta\ln T_c=-\iint\phi(x)\,\delta G(x,y)\,\phi(y)\,dx\,dy.\tag{4}$$

Added repulsion between states whose gaps have equal signs lowers $T_c$. Added repulsion between states whose gaps have opposite signs raises it.

To first order in $b$ and in $s/\omega$, the plasmon adds

$$\delta G=a(x+y),\qquad a=\frac b\omega=\frac{r^2}{4gE_F(1+r)^{3/2}}.$$

The right side of Eq. (4) then factorises into $-2a\int\phi\,dx\int x\phi\,dx$. The static gap gives

$$\int\phi\,dx=\frac{L_0}{1+\mu\ell},\qquad \int x\phi\,dx=D+\Delta_h(E-D)=-L_0(\mu^*E-\lambda D).$$

The enhancement $\eta=\ln(T_c/T_0)$ therefore has the first-order estimate

$$\eta_1=\frac{2aL_0^2}{1+\mu\ell}\,B,\qquad B=\mu^*E-\lambda D.\tag{5}$$

To this order the plasmon raises $T_c$ when $B>0$, that is, when the negative area under $\Delta(x)$ outweighs the positive area.

### 4. Predictions

For (b) to (e) the predicted change of $\ln T_c$ is $\delta\ln T_0+\delta\eta_1$, from Eqs. (3) and (5).

**(a) Plasmon included.** Here $B$ = 23.1 meV is positive. **$T_c$ rises**, with $\eta_1$ = 0.22, although the kernel has become more repulsive.

**(b) Permittivity halved.** The ratio $r$ doubles. The static repulsion grows but is bounded by $1/2g$, and $\delta\ln T_0$ = -0.06. The slope $a$ has no such bound, since

$$\frac{\partial\ln a}{\partial\ln r}=2-\frac{3r}{2(1+r)}>\frac12.$$

It grows by a factor 1.60, and $\delta\eta_1$ = 0.16 outweighs the static loss. **$T_c$ rises**, whereas static screening predicts a fall.

**(c) Density halved.** The Fermi energy halves, $r$ grows by $\sqrt2$, and $\ell$ falls by $\ln2$. The larger $\mu$ and the smaller $\ell$ both raise $\mu^*$, giving $\delta\ln T_0$ = -0.16. The slope grows by a factor 2.55, but $B$ shrinks to 8.94 meV. The resulting gain $\delta\eta_1$ = 0.05 is smaller than the static loss. **$T_c$ falls.**

**(d) Phonon attraction weakened.** The quantities $a$, $\mu$ and $\ell$ are unchanged, while $L_0$ and $B$ both grow. The enhancement increases by $\delta\eta_1$ = 0.23, against $\delta\ln T_0$ = -1.06. **$T_c$ falls**, with a smaller drop in $\ln T_c$ than under static screening.

**(e) Window cut.** The smaller $\ell$ raises $\mu^*$, so $\delta\ln T_0$ = -0.40. The gap above $D$ is still negative, with $\Delta_h$ = −0.581, but it occupies too short an interval: $B$ = −2.65 meV and $\eta_1$ = -0.04. **$T_c$ falls, and the plasmon now lowers it below $T_0$.**

### 5. Calculation with the unexpanded kernel

For $k_BT\ll D$ and a function $f$ that is smooth below $D$,

$$\int_0^Etf\,dy=Lf(0)+\int_0^E\frac{f(y)-\theta(D-y)f(0)}{y}\,dy.$$

Take a node $x_0=0$, the midpoints of 4 equal cells in $x$ below $D$, and the midpoints of 16 equal cells in $\ln x$ above $D$. The weights are $w_j=D/4x_j$ below $D$ and $w_j=\ell/16$ above. The subtracted term gives $w_0=-(w_1+w_2+w_3+w_4)$.

Let $\mathsf G$ be the matrix $G(x_i,x_j)$ and $\mathsf w$ the diagonal matrix of weights. Equation (2) becomes $[(1+\mathsf{Gw})\Delta]_i=-L\,\mathsf G_{i0}\Delta_0$. Solving for $\Delta$ and taking the component at $x_0$ gives

$$\frac1L=-\left[(1+\mathsf{Gw})^{-1}\mathsf G\right]_{00},\qquad \eta=L_0-L,\qquad T_c=T_0e^{\eta}.$$

In the table, the change of $\ln T_c$ is measured from $T_0$ in row (a), and from the $T_c$ of row (a) in the other rows.

| Case | $T_0$ (K) | $\eta_1$ | $\eta$ | $T_c$ (K) | Predicted change | Calculated change |
|---|---|---|---|---|---|---|
| (a) plasmon included | 16.6 | 0.22 | 0.20 | 20.3 | 0.22 | 0.20 |
| (b) $\varepsilon$ halved | 15.6 | 0.38 | 0.35 | 22.2 | 0.10 | 0.09 |
| (c) $n$ halved | 14.1 | 0.26 | 0.25 | 18.1 | -0.12 | -0.11 |
| (d) $\lambda$ lowered | 5.77 | 0.45 | 0.40 | 8.62 | -0.82 | -0.86 |
| (e) $E=2D$ | 11.1 | -0.04 | -0.04 | 10.7 | -0.66 | -0.64 |

The calculation confirms all five predicted signs, and the absolute difference between the predicted and calculated changes of $\ln T_c$ is less than $1/10$ in each row. In the reference channel the plasmon raises $T_c$ by 22 percent.

Because the plasmon term in $G$ is nowhere negative, Eq. (4) makes a sign change of the gap necessary for a first-order enhancement. Case (e) shows that the sign change is not sufficient.